**Termination and convergence of the commutator series**

The program studies $e^{-T}He^{T}=\sum_n D^n(H)/n!$, with $D(X)=[X,T]$, in a two-level model with gap $\Delta$ and coupling $V$, where $T=t\sigma_++u\sigma_-$ combines excitation and de-excitation. It asserts that the series stops after two commutators for pure excitation, pure de-excitation and one nilpotent matrix that mixes both and also has diagonal elements, and that the closed form with $w^2=tu$ agrees with matrix exponentials for general mixtures. It also asserts that the pure, mixed and unitary decoupling conditions reproduce the lowest eigenvalue from diagonalization. In a 64-state Fock space, it asserts that a two-body Hamiltonian with pure excitations stops after four commutators, while an arbitrary matrix reaches six and the anti-Hermitian choice $T-T^\dagger$ still has nonzero terms at orders five to eight. Taylor coefficients in $V$, extracted from diagonalization at complex couplings, are compared with the derived formulas and with the radius $\Delta/2$. The output shows perturbation sums that converge at $V=0.4$ hartree and diverge at $V=0.6$ hartree for $\Delta=1$ hartree. At the larger coupling, the unitary commutator series evaluated at the solved angle still gives the exact model energy, $-0.281025$ hartree.

## Program and output

```python
# Result under test: exp(-T) H exp(T) = sum_n D^n(H)/n!, D(X) = [X,T].
# Pure excitations T: the sum stops (n=4 for two-body H, n=2 for one-body H).
# Two levels, T = t*s_plus + u*s_minus, w^2 = t*u: D^3 = 4 w^2 D, so the sum
# is infinite for w != 0 (unless [H,T]=0), yet it converges for every T.
# The energy and the unitary angle, expanded in V, have the radius gap/2.
# H = [[0,V],[V,gap]] in the basis (reference, excited); energies in hartree.
import itertools
import math
import numpy as np
from scipy.linalg import expm
from scipy.optimize import brentq

norm = np.linalg.norm
s_plus = np.array([[0.0, 0.0], [1.0, 0.0]])
s_minus = s_plus.T
gap = 1.0


def hamiltonian(V):
    return np.array([[0.0, V], [V, gap]])


def series_terms(H, T, order):
    terms = [H]
    for n in range(1, order + 1):
        X = terms[-1]
        terms.append((X @ T - T @ X) / n)
    return terms


def transformed(H, T):
    return expm(-T) @ H @ expm(T)


# ---- two levels: pure excitation, pure de-excitation, mixtures
rng = np.random.default_rng(1)
A = rng.normal(size=(2, 2))
H_any = A + A.T
for T in (0.7 * s_plus, 0.7 * s_minus, np.array([[0.3, -0.3], [0.3, -0.3]])):
    terms = series_terms(H_any, T, 3)
    assert norm(terms[2]) > 1e-3 and norm(terms[3]) < 1e-14
    assert np.allclose(sum(terms), transformed(H_any, T), atol=1e-13)
for t, u in ((0.7, -0.4), (0.6, 0.5), (-1.3, 0.9)):
    T = t * s_plus + u * s_minus
    w = np.sqrt(complex(t * u))
    D1 = H_any @ T - T @ H_any
    D2 = D1 @ T - T @ D1
    closed = (H_any + D1 * np.sinh(2*w) / (2*w)
              + D2 * (np.cosh(2*w) - 1) / (4*w**2))
    assert np.allclose(closed, transformed(H_any, T), atol=1e-12)
    terms = series_terms(H_any, T, 14)
    for n in range(1, 13):
        ratio = norm(terms[n + 2]) / norm(terms[n])
        assert abs(ratio / (4*abs(w)**2 / ((n+1)*(n+2))) - 1) < 1e-9

# ---- decoupling: same exact energy with and without de-excitation
print(f"gap = {gap:.1f} hartree")
solutions = {}
for V in (0.4, 0.6):
    H = hamiltonian(V)
    E_exact = np.linalg.eigvalsh(H)[0]
    t_cc = brentq(lambda t: transformed(H, t*s_plus)[1, 0], -0.9, 0,
                  xtol=1e-14)
    theta = brentq(lambda a: transformed(H, a*(s_plus-s_minus))[1, 0],
                   -0.7, 0, xtol=1e-14)
    assert abs(V + gap*t_cc - V*t_cc**2) < 1e-12
    assert abs(V*t_cc - E_exact) < 1e-12
    assert abs(E_exact - (gap - math.sqrt(gap**2 + 4*V**2))/2) < 1e-12
    assert abs(math.tan(theta) - t_cc) < 1e-12
    assert abs(math.tan(2*theta) + 2*V/gap) < 1e-11
    H_unitary = transformed(H, theta*(s_plus - s_minus))
    assert abs(H_unitary[0, 0] - E_exact) < 1e-12
    for u in (-0.5, 0.5):
        t_mix = brentq(lambda t: transformed(H, t*s_plus+u*s_minus)[1, 0],
                       -0.9, -1e-6, xtol=1e-14)
        w = np.sqrt(complex(t_mix*u))
        assert abs(t_mix*np.tanh(w)/w - t_cc) < 1e-11
        H_mix = transformed(H, t_mix*s_plus + u*s_minus)
        assert abs(H_mix[0, 0] - E_exact) < 1e-11
        if V == 0.4:
            print(f"V=0.4, fixed u={u:+.1f}: t = {t_mix:.6f}, "
                  f"energy = {H_mix[0, 0]:.6f} hartree")
    solutions[V] = (E_exact, t_cc, theta)
    print(f"V={V:.1f} hartree: exact energy = {E_exact:.6f} hartree, "
          f"pure t = {t_cc:.6f}, unitary theta = {theta:.6f} rad")

# ---- cut unitary series: energy at the exact angle and at its own root
H = hamiltonian(0.4)
E_exact, t_cc, theta = solutions[0.4]


def cut_series(angle, order):
    return sum(series_terms(H, angle*(s_plus - s_minus), order))


print("V=0.4, unitary series cut at order n; energies in hartree:")
cut_energy = {}
for order in (1, 2, 3, 4, 6, 8):
    root = brentq(lambda a: cut_series(a, order)[1, 0], -0.6, 0, xtol=1e-14)
    cut_energy[order] = cut_series(root, order)[0, 0]
    fixed = cut_series(theta, order)[0, 0]
    print(f" n={order}: at exact theta {fixed:.8f}; own root {root:.6f} rad, "
          f"energy {cut_energy[order]:.8f}")
assert cut_energy[2] < E_exact - 1e-3
assert abs(cut_energy[8] - E_exact) < 1e-6

# ---- convergence at any angle: terms may rise before they fall
print("V=0.4, orders for matrix error below 1e-10 hartree:")
for angle in (abs(theta), 1.0, 5.0):
    T = angle*(s_plus - s_minus)
    terms = series_terms(H, T, 70)
    target = transformed(H, T)
    errors = [norm(S - target) for S in np.cumsum(terms, axis=0)]
    needed = next(n for n, e in enumerate(errors) if e < 1e-10)
    sizes = [norm(X) for X in terms]
    assert errors[-1] < 1e-10
    print(f" theta={angle:.4f} rad: order {needed}, largest term norm "
          f"{max(sizes):.4g} hartree at n={int(np.argmax(sizes))}")

# ---- Taylor coefficients in V from diagonalization on a complex circle
points, circle = 2048, 0.49
V_circle = circle*np.exp(2j*np.pi*np.arange(points)/points)
matrices = np.zeros((points, 2, 2), dtype=complex)
matrices[:, 0, 1] = matrices[:, 1, 0] = V_circle
matrices[:, 1, 1] = gap
values, vectors = np.linalg.eig(matrices)
lowest = np.argmin(values.real, axis=1)
rows = np.arange(points)
E_circle = values[rows, lowest]
t_circle = vectors[rows, 1, lowest] / vectors[rows, 0, lowest]
orders = np.arange(402)
scale = circle**orders.astype(float)
E_coef = (np.fft.fft(E_circle)[:402]/points).real / scale
theta_coef = (np.fft.fft(np.arctan(t_circle))[:402]/points).real / scale
for k in range(20):
    catalan = math.comb(2*k, k)//(k + 1)
    assert abs(E_coef[2*k+2]/(-(-1)**k*catalan) - 1) < 1e-8
    n = 2*k + 1
    assert abs(theta_coef[n]/(-0.5*(-1)**k*2.0**n/n) - 1) < 1e-8
radius_E = math.sqrt(abs(E_coef[398]/E_coef[400]))
radius_theta = math.sqrt(abs(theta_coef[399]/theta_coef[401]))
assert abs(radius_E - gap/2) < 0.005 and abs(radius_theta - gap/2) < 0.005
print(f"Radius in V, formula gap/2 = {gap/2:.4f} hartree")
print(f" ratio estimate near order 400: energy {radius_E:.4f}, "
      f"theta {radius_theta:.4f} hartree")
print("Perturbation energy through order n, in hartree:")
for n in (2, 4, 10, 20, 40, 100):
    sums = [np.sum(E_coef[:n+1]*V**orders[:n+1]) for V in (0.4, 0.6)]
    print(f" n={n}: V=0.4 {sums[0]:.6f}; V=0.6 {sums[1]:.6g}")
assert abs(sums[0] - solutions[0.4][0]) < 1e-9
assert abs(sums[1] - solutions[0.6][0]) > 10
strong_terms = series_terms(hamiltonian(0.6),
                            solutions[0.6][2]*(s_plus - s_minus), 20)
strong_energy = sum(strong_terms)[0, 0]
assert abs(strong_energy - solutions[0.6][0]) < 1e-12
print(f"V=0.6, commutator series through n=20: {strong_energy:.6f} hartree")

# ---- many fermions: lower spin orbitals 0,1,2 and upper 3,4,5
sign, lower, unit = np.diag([1.0, -1.0]), np.array([[0., 1.], [0., 0.]]), np.eye(2)
annihilate = []
for p in range(6):
    op = np.eye(1)
    for q in range(6):
        op = np.kron(op, sign if q < p else lower if q == p else unit)
    annihilate.append(op)
create = [a.T for a in annihilate]
pairs = list(itertools.combinations(range(6), 2))
pair_create = {(p, q): create[p] @ create[q] for p, q in pairs}
h = rng.normal(size=(6, 6))
h = (h + h.T)/2
g = rng.normal(size=(15, 15))
g = (g + g.T)/2
H_one = sum(h[p, q]*create[p] @ annihilate[q]
            for p in range(6) for q in range(6))
H_two = H_one + sum(g[i, j]*pair_create[P] @ pair_create[Q].T
                    for i, P in enumerate(pairs) for j, Q in enumerate(pairs))
T1 = sum(0.2*rng.normal()*create[a] @ annihilate[i]
         for a in (3, 4, 5) for i in (0, 1, 2))
T2 = sum(0.2*rng.normal()*pair_create[P] @ pair_create[Q].T
         for P in pairs if min(P) > 2 for Q in pairs if max(Q) < 3)
T3 = 0.2*(create[3] @ create[4] @ create[5]
          @ annihilate[2] @ annihilate[1] @ annihilate[0])
T = T1 + T2 + T3
assert norm(T1 @ T2 - T2 @ T1) < 1e-13 and norm(T @ T.T - T.T @ T) > 0.1


def relative_norms(H, T, order):
    return [norm(X)/norm(H) for X in series_terms(H, T, order)]


pure = relative_norms(H_two, T, 8)
mixed = relative_norms(H_two, T - T.T, 8)
one_body = relative_norms(H_one, T, 4)
B = rng.normal(size=(64, 64))
generic = relative_norms(B + B.T, T, 8)
assert pure[4] > 1e-8 and max(pure[5:]) < 1e-14
assert one_body[2] > 1e-6 and max(one_body[3:]) < 1e-14
assert generic[6] > 1e-10 and max(generic[7:]) < 1e-14
assert min(mixed[5:]) > 1e-8
assert np.allclose(sum(series_terms(H_two, T - T.T, 60)),
                   transformed(H_two, T - T.T), atol=1e-9)
disjoint = create[3] @ annihilate[0] + create[1] @ annihilate[4]
separate = relative_norms(H_two, disjoint, 6)
assert separate[2] > 1e-3 and max(separate[5:]) < 1e-14
print("64-state Fock space, norm of term n divided by norm of H:")
for n in range(1, 9):
    print(f" n={n}: two-body H, pure T {pure[n]:.2e}; T minus adjoint "
          f"{mixed[n]:.2e}; generic H, pure T {generic[n]:.2e}")
print("all assertions hold")
```

Printed output:

```
gap = 1.0 hartree
V=0.4, fixed u=-0.5: t = -0.372280, energy = -0.140312 hartree
V=0.4, fixed u=+0.5: t = -0.331201, energy = -0.140312 hartree
V=0.4 hartree: exact energy = -0.140312 hartree, pure t = -0.350781, unitary theta = -0.337370 rad
V=0.6 hartree: exact energy = -0.281025 hartree, pure t = -0.468375, unitary theta = -0.438029 rad
V=0.4, unitary series cut at order n; energies in hartree:
 n=1: at exact theta -0.26989638; own root -0.400000 rad, energy -0.32000000
 n=2: at exact theta -0.15607754; own root -0.318729 rad, energy -0.15339507
 n=3: at exact theta -0.13559801; own root -0.335216 rad, energy -0.13571335
 n=4: at exact theta -0.13991626; own root -0.337865 rad, energy -0.13991314
 n=6: at exact theta -0.14031692; own root -0.337365 rad, energy -0.14031691
 n=8: at exact theta -0.14031239; own root -0.337371 rad, energy -0.14031239
V=0.4, orders for matrix error below 1e-10 hartree:
 theta=0.3374 rad: order 11, largest term norm 1.149 hartree at n=0
 theta=1.0000 rad: order 17, largest term norm 1.811 hartree at n=1
 theta=5.0000 rad: order 43, largest term norm 2495 hartree at n=9
Radius in V, formula gap/2 = 0.5000 hartree
 ratio estimate near order 400: energy 0.5019, theta 0.5013 hartree
Perturbation energy through order n, in hartree:
 n=2: V=0.4 -0.160000; V=0.6 -0.36
 n=4: V=0.4 -0.134400; V=0.6 -0.2304
 n=10: V=0.4 -0.140783; V=0.6 -0.324384
 n=20: V=0.4 -0.140293; V=0.6 -0.182842
 n=40: V=0.4 -0.140312; V=0.6 1.06934
 n=100: V=0.4 -0.140312; V=0.6 19402.5
V=0.6, commutator series through n=20: -0.281025 hartree
64-state Fock space, norm of term n divided by norm of H:
 n=1: two-body H, pure T 5.77e-01; T minus adjoint 8.34e-01; generic H, pure T 6.49e-01
 n=2: two-body H, pure T 1.55e-01; T minus adjoint 5.88e-01; generic H, pure T 2.45e-01
 n=3: two-body H, pure T 2.99e-02; T minus adjoint 3.47e-01; generic H, pure T 5.73e-02
 n=4: two-body H, pure T 4.72e-03; T minus adjoint 1.78e-01; generic H, pure T 9.18e-03
 n=5: two-body H, pure T 0.00e+00; T minus adjoint 7.87e-02; generic H, pure T 1.11e-03
 n=6: two-body H, pure T 0.00e+00; T minus adjoint 3.03e-02; generic H, pure T 3.49e-05
 n=7: two-body H, pure T 0.00e+00; T minus adjoint 1.02e-02; generic H, pure T 0.00e+00
 n=8: two-body H, pure T 0.00e+00; T minus adjoint 3.07e-03; generic H, pure T 0.00e+00
all assertions hold
```
